# The Blech Product from the Stress Difference Between Line Ends: a program that tests the result

```python
"""Blech product of a metal line with blocked ends.

Result under test:  (j L)_c = Omega * dsigma / (e * Z * rho)
  j       current density            L      line length
  Omega   atomic volume              dsigma largest allowed stress difference,
  Z       magnitude of the effective        cathode end minus anode end
          charge number              rho    resistivity
Tension is positive; x runs from the cathode end to the anode end, and
the net electromigration force pushes atoms along +x.

Numerical road: atoms hop between cells that store elastic energy.
Net hopping stops where the electromigration force balances the elastic
force, so the model shares this force balance with the formula.
The hopping model is evolved in time until it settles, and the critical
current density is found by a root search on the settled stress.
"""
import numpy as np
from scipy.constants import e, k
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

OMEGA = 0.0118e-27       # m^3
DSIGMA = 400e6           # Pa
Z = 5.0
RHO = 2.2e-8             # ohm m
CELLS = 21
TEMPERATURE = 573.0      # K, used only by the hopping model
MODULUS = 100e9          # Pa, used only by the hopping model


def stress_history(j, length, temperature=TEMPERATURE, modulus=MODULUS,
                   initial_stress=0.0):
    """Stress in each cell (rows) at each time (columns), in Pa.

    The state is the excess fraction of atoms in each cell. Length is
    measured between the centres of the two end cells.
    """
    force = e * Z * RHO * j
    spacing = length / (CELLS - 1)

    def elastic_energy(excess):
        return 0.5 * OMEGA * modulus * excess**2

    def rate(_, excess):
        d = 1e-4
        cost = (elastic_energy(excess + d) - elastic_energy(excess - d)) / (2*d)
        bias = (force * spacing - np.diff(cost)) / (k * temperature)
        net_hops = np.exp(bias / 2) - np.exp(-bias / 2)
        flow = np.concatenate(([0.0], net_hops, [0.0]))   # blocked ends
        return flow[:-1] - flow[1:]

    start = np.full(CELLS, -initial_stress / modulus)
    run = solve_ivp(rate, (0.0, 20.0), start, method="BDF",
                    rtol=1e-8, atol=1e-12)
    assert run.success
    return -modulus * run.y


def settled_difference(j, length, **options):
    final = stress_history(j, length, **options)[:, -1]
    return final[0] - final[-1]


# Derived formula
product = OMEGA * DSIGMA / (e * Z * RHO)       # A/m

# Critical product from the hopping model, for different lines
cases = [
    (10e-6, dict()),
    (40e-6, dict(temperature=373.0, modulus=50e9)),
    (10e-6, dict(initial_stress=100e6)),
]
found = []
for length, options in cases:
    j_root = brentq(
        lambda j: settled_difference(j, length, **options) - DSIGMA,
        1e5 / length, 5e5 / length, xtol=1e3, rtol=1e-7)
    found.append(j_root * length)
    # tolerance covers the error of the time integration
    assert abs(found[-1] / product - 1) < 1e-4

# The requested value: near 2700 A/cm
assert abs(product / 100 - 2700) < 50

# Straight profile, signs of the end stresses, steady rise of the difference
L_short, L_long = 10e-6, 40e-6
history = stress_history(product / L_short, L_short)
profile = history[:, -1]
straight = np.linspace(profile[0], profile[-1], CELLS)
assert np.max(np.abs(profile - straight)) < 1e-4 * DSIGMA
assert profile[0] > 0 > profile[-1]
assert abs(profile[0] + profile[-1]) < 1e-4 * DSIGMA
rise = np.diff(history[0] - history[-1])
assert np.min(rise) > -1e-5 * DSIGMA

# A uniform initial stress shifts both ends by the same amount
shifted = stress_history(product / L_short, L_short,
                         initial_stress=100e6)[:, -1]
assert np.max(np.abs(shifted - profile - 100e6)) < 1e-4 * DSIGMA

# If the limit is the cathode tension alone, the product doubles
j_one_end = brentq(
    lambda j: stress_history(j, L_short)[0, -1] - DSIGMA,
    1e5 / L_short, 1e6 / L_short, xtol=1e3, rtol=1e-7)
one_end_product = j_one_end * L_short
assert abs(one_end_product / (2 * product) - 1) < 1e-4

# Worked example at 1 MA/cm^2
j_example = 1e10                               # A/m^2
force_example = e * Z * RHO * j_example
critical_length = product / j_example
gradient = force_example / OMEGA               # Pa/m
short_stress = settled_difference(j_example, L_short)
long_stress = settled_difference(j_example, L_long)
assert short_stress < DSIGMA < long_stress
assert abs(short_stress / (gradient * L_short) - 1) < 1e-4
assert abs(long_stress / (gradient * L_long) - 1) < 1e-4

work_meV = OMEGA * DSIGMA / e * 1e3
drop_mV = RHO * found[0] * 1e3                 # from the model's product
assert abs(Z * drop_mV / work_meV - 1) < 1e-4

print("INPUTS")
print(f"allowed stress difference: {DSIGMA/1e6:.0f} MPa")
print(f"atomic volume: {OMEGA*1e27:.4f} nm^3")
print(f"effective charge number, magnitude: {Z:.0f}")
print(f"resistivity: {RHO*1e8:.1f} microohm cm")
print("INTERMEDIATE VALUES IN SI UNITS")
print(f"Omega*dsigma: {OMEGA*DSIGMA:.3e} J")
print(f"e*Z*rho: {e*Z*RHO:.4e} C ohm m")
print("BLECH PRODUCT")
print(f"formula: {product:.4e} A/m")
print(f"formula: {product/100:.0f} A/cm")
print("HOPPING MODEL")
print(f"number of cells: {CELLS}")
print(f"run 1, {TEMPERATURE:.0f} K, {MODULUS/1e9:.0f} GPa, 10 um:"
      f" {found[0]/100:.0f} A/cm")
print(f"run 2, 373 K, 50 GPa, 40 um: {found[1]/100:.0f} A/cm")
print(f"run 3, as run 1 with 100 MPa initial stress:"
      f" {found[2]/100:.0f} A/cm")
print(f"cathode end stress at threshold: {profile[0]/1e6:.1f} MPa")
print(f"anode end stress at threshold: {profile[-1]/1e6:.1f} MPa")
print(f"product if 400 MPa is the cathode tension alone:"
      f" {one_end_product/100:.0f} A/cm")
print("ENERGY CHECK")
print(f"work Omega*dsigma: {work_meV:.2f} meV")
print(f"voltage drop along the line at threshold: {drop_mV:.2f} mV")
print("EXAMPLE LINES")
print(f"current density: {j_example/1e10:.1f} MA/cm^2")
print(f"electric field: {RHO*j_example:.0f} V/m")
print(f"force on an atom: {force_example:.3e} N")
print(f"stress gradient: {gradient/1e12:.2f} MPa/um")
print(f"critical length: {critical_length*1e6:.1f} um")
print(f"settled stress difference, 10 um line: {short_stress/1e6:.0f} MPa")
print(f"stress difference without damage, 40 um line:"
      f" {long_stress/1e6:.0f} MPa")
print(f"critical current density, 10 um line:"
      f" {product/L_short/1e10:.2f} MA/cm^2")
print("all assertions hold")
```

Running it gives:

```
INPUTS
allowed stress difference: 400 MPa
atomic volume: 0.0118 nm^3
effective charge number, magnitude: 5
resistivity: 2.2 microohm cm
INTERMEDIATE VALUES IN SI UNITS
Omega*dsigma: 4.720e-21 J
e*Z*rho: 1.7624e-26 C ohm m
BLECH PRODUCT
formula: 2.6782e+05 A/m
formula: 2678 A/cm
HOPPING MODEL
number of cells: 21
run 1, 573 K, 100 GPa, 10 um: 2678 A/cm
run 2, 373 K, 50 GPa, 40 um: 2678 A/cm
run 3, as run 1 with 100 MPa initial stress: 2678 A/cm
cathode end stress at threshold: 200.0 MPa
anode end stress at threshold: -200.0 MPa
product if 400 MPa is the cathode tension alone: 5356 A/cm
ENERGY CHECK
work Omega*dsigma: 29.46 meV
voltage drop along the line at threshold: 5.89 mV
EXAMPLE LINES
current density: 1.0 MA/cm^2
electric field: 220 V/m
force on an atom: 1.762e-16 N
stress gradient: 14.94 MPa/um
critical length: 26.8 um
settled stress difference, 10 um line: 149 MPa
stress difference without damage, 40 um line: 597 MPa
critical current density, 10 um line: 2.68 MA/cm^2
all assertions hold
```
